# Metastability limits and thermal hysteresis width of a first-order oxide transition: a program that tests the result

```python
"""
Result under test: for the free energy density
    f(eta, T) = a (T - T0) eta^2 / 2 - b eta^4 / 4 + c eta^6 / 6,   a, b, c > 0,
the disordered phase (eta = 0) is locally stable only above T0, the ordered
phase only below T1 = T0 + b^2/(4 a c), and both have equal free energy at
Tc = T0 + 3 b^2/(16 a c).  The largest slow-sweep hysteresis is W = T1 - T0.
Symbols: eta order parameter (dimensionless), T temperature (K),
a in J/(cm3 K), b and c in J/cm3, g gradient coefficient in J/cm3 nm2.
Energy unit of droplets: 1 J/cm3 nm3 = 1e-21 J.
"""
import numpy as np
from scipy.constants import k as k_boltzmann, zero_Celsius
from scipy.integrate import odeint, quad, trapezoid
from scipy.optimize import brentq, minimize_scalar


def free_energy(eta, T, a, b, c, T0):
    return a * (T - T0) * eta**2 / 2 - b * eta**4 / 4 + c * eta**6 / 6


def settle(i, f):
    """Walk downhill on a grid from point i to the local minimum."""
    while True:
        if i + 1 < len(f) and f[i + 1] < f[i]:
            i += 1
        elif i > 0 and f[i - 1] < f[i]:
            i -= 1
        else:
            return i


def sweep(energy, eta_max, temperatures):
    """Cool, then heat; return jump temperatures and order parameters."""
    grid = np.linspace(0, eta_max, 1500)
    i, T_cool, eta_after = 0, None, None
    for T in temperatures[::-1]:
        i = settle(i, energy(grid, T))
        if i > 0 and T_cool is None:
            T_cool, eta_after = T, grid[i]
    for T in temperatures:
        eta_before = grid[i]
        i = settle(i, energy(grid, T))
        if i == 0:
            return T_cool, T, eta_after, eta_before
    raise AssertionError("no return to the disordered phase")


# ---- the limits, the transition, the entropy jump and the barrier ----
example = (1.4, 50.0, 37.5, 330.0)
cases = [example, (0.3, 2.0, 5.0, 100.0), (5.0, 40.0, 9.0, 250.0)]
found = []
for a, b, c, T0 in cases:
    width = b**2 / (4 * a * c)
    eta_max = 1.3 * np.sqrt(b / c)

    def energy(eta, T):
        return free_energy(eta, T, a, b, c, T0)

    temperatures = np.linspace(T0 - 0.31 * width, T0 + 1.37 * width, 3000)
    low, high, eta_after, eta_before = sweep(energy, eta_max, temperatures)
    assert abs(low - T0) < 2e-3 * width
    assert abs(high - (T0 + width)) < 2e-3 * width
    assert abs(eta_after**2 / (b / c) - 1) < 5e-3
    # the order parameter has a square-root edge, so one T step costs percents
    assert abs(eta_before**2 / (b / (2 * c)) - 1) < 0.05

    def ordered_minimum(T):
        return minimize_scalar(lambda eta: energy(eta, T), method="bounded",
                               bounds=(np.sqrt(b / (2 * c)), eta_max),
                               options={"xatol": 1e-10})

    T_equal = brentq(lambda T: ordered_minimum(T).fun,
                     low, high - 0.05 * (high - low))
    assert abs(T_equal - (T0 + 3 * b**2 / (16 * a * c))) < 1e-5 * width
    eta_equal = ordered_minimum(T_equal).x
    assert abs(eta_equal**2 / (3 * b / (4 * c)) - 1) < 1e-5
    h = 1e-3 * width
    entropy_jump = (ordered_minimum(T_equal + h).fun
                    - ordered_minimum(T_equal - h).fun) / (2 * h)
    assert abs(entropy_jump / (3 * a * b / (8 * c)) - 1) < 1e-4
    barrier = energy(np.linspace(0, eta_equal, 20001), T_equal).max()
    assert abs(barrier / (b**3 / (96 * c**2)) - 1) < 1e-5
    assert abs(9 * barrier / entropy_jump / (high - low) - 1) < 5e-3
    found.append((low, high, T_equal, eta_equal, entropy_jump, barrier,
                  eta_after, eta_before))

a, b, c, T0 = example
low, high, T_equal, eta_equal, entropy_jump, barrier, eta_after, eta_before = found[0]
W = b**2 / (4 * a * c)
T1 = T0 + W
Tc = T0 + 3 * b**2 / (16 * a * c)
latent_heat = Tc * entropy_jump

# ---- neglected effect 1: nucleation of the new phase ----
# Only whole droplets inside a cube with one sign of eta, without misfit strain.
# With no surface energy term, partial droplets on faces, edges and corners have
# lower barriers, so even a defect-free cube has a clearly narrower loop.
g = 50.0
xi = np.sqrt(g / (a * (Tc - T0)))
interface = quad(lambda e: np.sqrt(max(2 * g * free_energy(e, Tc, *example), 0)),
                 0, np.sqrt(3 * b / (4 * c)))[0]
radius = np.concatenate(([1e-3], np.arange(0.05, 80, 0.05)))
virial_errors = []


def droplet_barrier(T, heating):
    """Energy of the critical spherical droplet in units of k_B T."""
    A = a * (T - T0)
    root = np.sqrt(b**2 - 4 * A * c)
    ordered = np.sqrt((b + root) / (2 * c))
    barrier_top = np.sqrt((b - root) / (2 * c))
    matrix, new = (ordered, 0.0) if heating else (0.0, ordered)
    side = np.sign(new - matrix)

    def force(eta):
        e = min(max(eta, -0.3), 1.3)   # bounds only runaway trial profiles
        return e * (A - b * e**2 + c * e**4)

    def equations(y, r):
        return [y[1], force(y[0]) / g - 2 * y[1] / r]

    undershoot, overshoot = barrier_top, new
    for _ in range(60):
        centre = (undershoot + overshoot) / 2
        start = [centre, force(centre) * radius[0] / (3 * g)]
        profile = odeint(equations, start, radius, rtol=1e-9, atol=1e-11,
                         mxstep=5000)
        crossed = side * (profile[:, 0] - matrix) < 0
        turned = side * profile[:, 1] > 0
        n = len(radius)
        first_cross = int(np.argmax(crossed)) if crossed.any() else n
        first_turn = int(np.argmax(turned)) if turned.any() else n
        if first_turn < first_cross:
            undershoot = centre
        else:
            overshoot = centre
    stop = min(first_cross, first_turn)
    r, eta, slope = radius[:stop], profile[:stop, 0], profile[:stop, 1]
    gradient_part = trapezoid(4 * np.pi * r**2 * g * slope**2 / 2, r)
    excess = free_energy(eta, T, *example) - free_energy(matrix, T, *example)
    bulk_part = trapezoid(4 * np.pi * r**2 * excess, r)
    # to first order, a change of size must leave a stationary droplet's energy unchanged
    virial_errors.append(abs(gradient_part + 3 * bulk_part) / gradient_part)
    return (gradient_part + bulk_part) * 1e-21 / (k_boltzmann * T)


cube_edge, attempt_rate, waiting_time = 100.0, 1e12, 10.0
threshold = np.log((cube_edge / xi)**3 * attempt_rate * waiting_time)
T_cool_nucleation = brentq(lambda T: droplet_barrier(T, False) - threshold,
                           T0 + 0.5, Tc - 2.5, xtol=1e-3)
T_heat_nucleation = brentq(lambda T: droplet_barrier(T, True) - threshold,
                           Tc + 1.2, T1 - 0.05, xtol=1e-3)
assert max(virial_errors) < 0.01
assert T0 < T_cool_nucleation < Tc < T_heat_nucleation < T1
W_nucleation = T_heat_nucleation - T_cool_nucleation

# ---- neglected effect 2: clamping, with spontaneous strain e0 eta^2 ----
# The total strain is held at zero at every point, not only on average.
modulus_GPa, e0 = 100.0, 0.01
modulus = modulus_GPa * 1e3            # J/cm3


def clamped_energy(eta, T):
    return free_energy(eta, T, *example) + modulus * (0 - e0 * eta**2)**2 / 2


clamped_low, clamped_high, _, _ = sweep(clamped_energy, 1.3,
                                        np.linspace(326.003, 344.003, 4000))
b_clamped = b - 2 * modulus * e0**2
W_clamped = b_clamped**2 / (4 * a * c)
assert abs(clamped_high - clamped_low - W_clamped) < 0.02

# ---- neglected effects 3 and 4: latent heat and temperature of use ----
heat_capacity = 3.0
ambient_C = 85.0

print(f"a = {a:.2f} J/(cm3 K)")
print(f"b = {b:.1f} J/cm3")
print(f"c = {c:.1f} J/cm3")
print(f"T0, lower limit (input) = {T0:.2f} K = {T0 - zero_Celsius:.2f} C")
print(f"Tc, equal free energies = {Tc:.2f} K = {Tc - zero_Celsius:.2f} C")
print(f"T1, upper limit = {T1:.2f} K = {T1 - zero_Celsius:.2f} C")
print(f"W, hysteresis width = {W:.2f} K")
print(f"Tc - T0 = {Tc - T0:.2f} K")
print(f"T1 - Tc = {T1 - Tc:.2f} K")
print(f"sweep: jump on cooling at {low:.2f} K")
print(f"sweep: jump on heating at {high:.2f} K")
print(f"Tc by numerical minimisation = {T_equal:.2f} K")
print(f"eta after jump at T0: formula {np.sqrt(b / c):.3f}, sweep {eta_after:.3f}")
print(f"eta at T1: formula {np.sqrt(b / (2 * c)):.3f}, last sweep step {eta_before:.3f}")
print(f"eta of ordered phase at Tc = {eta_equal:.3f}")
print(f"entropy jump at Tc = {entropy_jump:.3f} J/(cm3 K)")
print(f"latent heat at Tc = {latent_heat:.1f} J/cm3")
print(f"uniform barrier at Tc = {barrier:.3f} J/cm3")
print(f"9 barrier / entropy jump = {9 * barrier / entropy_jump:.2f} K")
print(f"gradient coefficient g = {g:.1f} J/cm3 nm2")
print(f"correlation length, disordered phase at Tc = {xi:.2f} nm")
print(f"interface energy at Tc = {interface:.2f} mJ/m2")
print(f"cube edge = {cube_edge:.0f} nm, waiting time = {waiting_time:.0f} s")
print(f"attempt rate per correlation volume = {attempt_rate:.0e} 1/s")
print(f"droplet barrier for one event = {threshold:.1f} k_B T")
print(f"nucleation on cooling at {T_cool_nucleation:.2f} K")
print(f"nucleation on heating at {T_heat_nucleation:.2f} K")
print(f"width with homogeneous nucleation, interior droplets only = {W_nucleation:.2f} K")
print(f"ratio to W = {W_nucleation / W:.2f}")
print(f"largest virial error of droplets = {max(virial_errors):.1e}")
print(f"modulus = {modulus_GPa:.0f} GPa, spontaneous strain = {100 * e0:.1f} %")
print(f"b when clamped = {b_clamped:.1f} J/cm3")
print(f"width when clamped: formula {W_clamped:.2f} K, "
      f"sweep {clamped_high - clamped_low:.2f} K")
print(f"heat capacity (rough) = {heat_capacity:.1f} J/(cm3 K)")
print(f"latent heat / heat capacity = {latent_heat / heat_capacity:.0f} K")
print(f"ambient of {ambient_C:.0f} C lies above T1 by "
      f"{ambient_C + zero_Celsius - T1:.1f} K")
print("no test failed")
```

Output:

```
a = 1.40 J/(cm3 K)
b = 50.0 J/cm3
c = 37.5 J/cm3
T0, lower limit (input) = 330.00 K = 56.85 C
Tc, equal free energies = 338.93 K = 65.78 C
T1, upper limit = 341.90 K = 68.75 C
W, hysteresis width = 11.90 K
Tc - T0 = 8.93 K
T1 - Tc = 2.98 K
sweep: jump on cooling at 330.00 K
sweep: jump on heating at 341.91 K
Tc by numerical minimisation = 338.93 K
eta after jump at T0: formula 1.155, sweep 1.155
eta at T1: formula 0.816, last sweep step 0.823
eta of ordered phase at Tc = 1.000
entropy jump at Tc = 0.700 J/(cm3 K)
latent heat at Tc = 237.2 J/cm3
uniform barrier at Tc = 0.926 J/cm3
9 barrier / entropy jump = 11.90 K
gradient coefficient g = 50.0 J/cm3 nm2
correlation length, disordered phase at Tc = 2.00 nm
interface energy at Tc = 6.25 mJ/m2
cube edge = 100 nm, waiting time = 10 s
attempt rate per correlation volume = 1e+12 1/s
droplet barrier for one event = 41.7 k_B T
nucleation on cooling at 331.09 K
nucleation on heating at 341.52 K
width with homogeneous nucleation, interior droplets only = 10.43 K
ratio to W = 0.88
largest virial error of droplets = 7.3e-07
modulus = 100 GPa, spontaneous strain = 1.0 %
b when clamped = 30.0 J/cm3
width when clamped: formula 4.29 K, sweep 4.29 K
heat capacity (rough) = 3.0 J/(cm3 K)
latent heat / heat capacity = 79 K
ambient of 85 C lies above T1 by 16.2 K
no test failed
```
